# How Far Phonons Travel Through Resonant Two-Level Systems in Glass: a numerical check

```python
"""Resonant phonon absorption by two-level systems (TLS) in a glass.

Result under test:  1/l = (pi*C*w/v) * tanh(hbar*w/(2kT)),  C = P*g^2/(rho*v^2),
so that l/wavelength = 1/(2*pi^2*C) when hbar*w >> kT.
  l   energy mean free path        w   angular frequency     v  sound speed
  g   coupling energy per strain   rho mass density          e  strain
  P   TLS density: P/D0 per volume, per asymmetry D > 0 and tunnel splitting D0
TLS Hamiltonian: (D*sz + D0*sx)/2 + g*e*sz, level splitting E = sqrt(D^2+D0^2),
u = D0/E.
"""
import numpy as np
from scipy.constants import hbar, h, k as kB, e as qe
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

pi = np.pi


def su2_product(second, first):
    """Product of matrices [[a, b], [-b*, a*]] stored as (a, b)."""
    a2, b2 = second
    a1, b1 = first
    return a2 * a1 - b2 * np.conj(b1), a2 * b1 + b2 * np.conj(a1)


# ---- Test 1: absorbed power from the time-dependent Schroedinger equation ----
# Units hbar = w = 1. Every TLS on a (D, D0) grid is driven by drive*cos(t)*sz.
drive = 3e-4
n_grid, top, n_steps = 400, 1.6, 80
cell = top / n_grid
axis = (np.arange(n_grid) + 0.5) * cell
D, D0 = np.meshgrid(axis, axis, indexing="ij")
E = np.hypot(D, D0)
dt = 2 * pi / n_steps
U = (np.ones_like(E, dtype=complex), np.zeros_like(E, dtype=complex))
for step in range(n_steps):
    hz = D / 2 + drive * np.cos((step + 0.5) * dt)
    hx = D0 / 2
    size = np.hypot(hz, hx)
    s = np.sin(size * dt) / size
    U = su2_product((np.cos(size * dt) - 1j * s * hz, -1j * s * hx), U)


def flip_probability(prop):
    """Transition probability between the eigenstates of the undriven TLS."""
    a, b = prop
    x, y, z = -b.imag, -b.real, -a.imag
    return y**2 + (x * D / E - z * D0 / E) ** 2


for _ in range(4):
    U = su2_product(U, U)
flip_16 = flip_probability(U)          # after 16 periods
U = su2_product(U, U)
flip_32 = flip_probability(U)          # after 32 periods


def simulated_power(x):
    """Absorbed power / (P * drive^2 * w) at x = hbar*w/kT."""
    gain = E * np.tanh(E * x / 2) * (flip_32 - flip_16) / D0
    return gain.sum() * cell**2 / (16 * 2 * pi) / drive**2


power_checks = []
for x in (1.0, 5.0, 24.0):
    simulated, formula = simulated_power(x), pi / 2 * np.tanh(x / 2)
    power_checks.append((x, simulated, formula))
    assert abs(simulated / formula - 1) < 0.01, (x, simulated, formula)

# ---- Test 2: resonant sound-speed change between two temperatures ------------
# Level energies are differentiated numerically at frozen populations; kT = 1, 3.
nodes, weights = np.polynomial.legendre.leggauss(200)
E_q, wE = 75 * (nodes + 1), 75 * weights
th, wth = pi / 4 * (nodes + 1), pi / 4 * weights
EE, TH = np.meshgrid(E_q, th, indexing="ij")
asym, tun = EE * np.cos(TH), EE * np.sin(TH)
shift = 1e-3 * EE
curvature = (np.hypot(asym + shift, tun) - 2 * EE
             + np.hypot(asym - shift, tun)) / shift**2
thermal = np.tanh(EE / 6) - np.tanh(EE / 2)
speed_change = -np.einsum("i,j,ij->", wE, wth, EE / tun * thermal * curvature)
assert abs(speed_change / np.log(3) - 1) < 2e-3, speed_change

# ---- Test 3: TLS decay rate from an explicit sum over box modes --------------
# Units hbar = rho = v = g = E = u = 1, one polarization, T = 0.
dk, width = 0.04, 0.05
n = np.arange(-32, 33) * dk
kk = np.sqrt(n[:, None, None]**2 + n[None, :, None]**2 + n[None, None, :]**2)
delta = np.exp(-(kk - 1)**2 / (2 * width**2)) / (width * np.sqrt(2 * pi))
box_rate = 2 * pi * (dk / (2 * pi))**3 * np.sum(kk / 2 * delta)
assert abs(box_rate * 2 * pi - 1) < 0.02, box_rate

# ---- Test 4: relaxation loss of one TLS from its driven rate equation --------
# Units kT = w = 1; work per cycle must equal pi * (loss modulus) * strain^2.
E1, cos1, tau1, amp = 1.5, 0.6, 0.7, 0.01


def relaxing(t, y):
    splitting = E1 + 2 * cos1 * amp * np.cos(t)
    return [-(y[0] + np.tanh(splitting / 2)) / tau1,
            -cos1 * y[0] * amp * np.sin(t)]


sol = solve_ivp(relaxing, (0, 42 * pi), [-np.tanh(E1 / 2), 0], rtol=1e-10,
                atol=1e-13, t_eval=[40 * pi, 42 * pi])
cycle_work = sol.y[1, 1] - sol.y[1, 0]
loss_modulus = cos1**2 / np.cosh(E1 / 2)**2 * tau1 / (1 + tau1**2)
assert abs(cycle_work / (pi * loss_modulus * amp**2) - 1) < 0.01, cycle_work

# ---- Test 5: saturation, Bloch equations with the full oscillating drive -----
T1b, T2b = 50.0, 100.0
rabi = 1 / np.sqrt(T1b * T2b)


def bloch(t, m):
    bx = 2 * rabi * np.cos(t)
    return [-m[1] - m[0] / T2b,
            m[0] - bx * m[2] - m[1] / T2b,
            bx * m[1] - (m[2] + 1) / T1b]


times = 2 * pi * (120 + np.arange(40) / 40)
sol = solve_ivp(bloch, (0, times[-1]), [0, 0, -1], rtol=1e-8, atol=1e-10,
                t_eval=times)
inversion = sol.y[2].mean()
assert abs(inversion + 0.5) < 0.01, inversion

# ---- Worked example: amorphous silica layer (rough values) -------------------
C = 3e-4
rho, v_l, v_t = 2200.0, 5800.0, 3800.0
g_l, g_t = 1.0 * qe, 0.65 * qe
T, f, film = 0.1, 50e9, 500e-9
w = 2 * pi * f
P = C * rho * v_l**2 / g_l**2
C_t = P * g_t**2 / (rho * v_t**2)
x_ex = h * f / (kB * T)
wavelength = v_l / f
mfp = v_l / (pi * C * w * np.tanh(x_ex / 2))
count = mfp / wavelength
mfp_sim = 0.5 * rho * v_l**3 / (P * g_l**2 * w * simulated_power(x_ex))
assert abs(mfp_sim / mfp - 1) < 0.01
assert abs(count * 2 * pi**2 * C - 1) < 1e-6
assert abs(count / 170 - 1) < 0.05
x_five = brentq(lambda x: np.tanh(x / 2) - 0.95, 0.1, 20)
crossing_loss = 1 - np.exp(-film / mfp)


def decay_rate(energy, temp):
    """Decay rate of a TLS with u = 1, all three polarizations."""
    coupling = g_l**2 / v_l**5 + 2 * g_t**2 / v_t**5
    return (coupling * energy**3 / (2 * pi * rho * hbar**4)
            / np.tanh(energy / (2 * kB * temp)))


def relaxation_ratio(freq, temp):
    """Slow-strain relaxation loss / full resonant loss pi*C; needs hbar*w << kT."""
    ds, de = 0.005, 0.05
    sv = (np.arange(4000) + 0.5) * ds              # s = -ln u
    ev = (np.arange(800) + 0.5) * de               # E/kT
    uu = np.exp(-sv)[None, :]
    rate_tau = (decay_rate(ev * kB * temp, temp) / (2 * pi * freq))[:, None]
    y = rate_tau * uu**2                           # 1/(w*tau)
    inner = np.sum(np.sqrt(1 - uu**2) * y / (1 + y**2), axis=1) * ds
    return np.sum(inner / np.cosh(ev / 2)**2) * de / pi


plateau = relaxation_ratio(1e4, 5.0)
assert abs(plateau - 0.5) < 0.01, plateau
relax_ex = relaxation_ratio(f, T)
T1 = 1 / decay_rate(h * f, T)
strain_sat = hbar / (g_l * np.sqrt(2) * T1)        # with T2 = 2*T1
flux_sat = 0.5 * rho * v_l**3 * strain_sat**2

f_strong = 1e12                                    # rough: l = wavelength here


def rayleigh_length(freq):
    return v_l / f_strong * (f_strong / freq)**4


f_cross = brentq(lambda q: rayleigh_length(q) - v_l / (2 * pi**2 * C * q),
                 1e9, 1e12)
anharmonic_length = v_l / (hbar * w**5 / (rho * v_l**5))
growth = (f / 1e9)**0.1
assert relax_ex < 0.01 and mfp / rayleigh_length(f) < 0.1 and f < f_cross
assert anharmonic_length > 1000 * mfp

print("TESTS")
for x, simulated, formula in power_checks:
    print(f"absorbed power/(P g^2 e0^2 w), hbar w/kT={x:.0f}: "
          f"simulated {simulated:.4f}, formula {formula:.4f}")
print(f"resonant speed change/C for T ratio 3: {speed_change:.4f}, ln 3 = {np.log(3):.4f}")
print(f"decay rate, mode sum/formula: {box_rate * 2 * pi:.4f}")
print(f"relaxation work per cycle, simulated/formula: "
      f"{cycle_work / (pi * loss_modulus * amp**2):.4f}")
print(f"relaxation/resonant loss on plateau (10 kHz, 5 K), coarse energy grid: {plateau:.4f}")
print(f"inversion at saturation drive: {inversion:.4f} (undriven -1)")
print("INPUTS (silica, rough)")
print(f"tunnelling strength C: {C:.1e}")
print(f"density: {rho:.0f} kg/m^3")
print(f"speeds, longitudinal and transverse: {v_l/1e3:.1f}, {v_t/1e3:.1f} km/s")
print(f"couplings, longitudinal and transverse: {g_l/qe:.2f}, {g_t/qe:.2f} eV")
print(f"temperature: {T:.2f} K")
print(f"phonon frequency: {f/1e9:.0f} GHz")
print(f"film thickness: {film*1e9:.0f} nm")
print("RESULTS")
print(f"TLS density P: {P:.3e} 1/(J m^3) = {P*qe*1e-6:.3e} 1/(eV cm^3)")
print(f"transverse tunnelling strength: {C_t:.2e}")
print(f"phonon energy: {h*f/qe*1e3:.4f} meV")
print(f"phonon energy/kT: {x_ex:.2f}")
print(f"thermal factor tanh: {np.tanh(x_ex/2):.6f}")
print(f"wavelength: {wavelength*1e9:.1f} nm")
print(f"mean free path: {mfp*1e6:.2f} um")
print(f"mean free path/wavelength, formula: {count:.1f}")
print(f"mean free path/wavelength, simulated: {mfp_sim/wavelength:.1f}")
print(f"amplitude decay length/wavelength: {2*count:.1f}")
print(f"inverse quality factor pi*C: {pi*C:.3e}")
print(f"energy lost per wavelength: {100*(1-np.exp(-1/count)):.3f} percent")
print(f"phonon energy/kT for tanh = 0.95: {x_five:.2f}")
print(f"that energy as frequency at {T:.2f} K: {x_five*kB*T/h/1e9:.2f} GHz")
print(f"loss in one film crossing: {100*crossing_loss:.2f} percent")
for c_alt in (1e-4, 1e-3):
    print(f"mean free path/wavelength for C={c_alt:.0e}: {1/(2*pi**2*c_alt):.1f}")
print("NEGLECTED EFFECTS")
print(f"relaxation/resonant loss, slow-strain formula outside its range: {relax_ex:.2e}")
print(f"TLS lifetime at phonon energy, u=1: {T1*1e9:.2f} ns")
print(f"saturation strain amplitude, symmetric TLS: {strain_sat:.2e}")
print(f"saturation energy flux, symmetric TLS: {flux_sat*1e-4:.2e} W/cm^2")
print(f"assumed strong-scattering frequency: {f_strong/1e12:.1f} THz")
print(f"Rayleigh length: {rayleigh_length(f)*1e6:.0f} um")
print(f"resonant/Rayleigh length: {mfp/rayleigh_length(f):.4f}")
print(f"frequency where the two lengths are equal: {f_cross/1e9:.0f} GHz")
print(f"anharmonic decay length, dimensional scale: {anharmonic_length:.0f} m")
print(f"growth of C from 1 GHz if C ~ E^0.1: factor {growth:.2f}")
print("all assertions hold")
```

Printed output:

```
TESTS
absorbed power/(P g^2 e0^2 w), hbar w/kT=1: simulated 0.7252, formula 0.7259
absorbed power/(P g^2 e0^2 w), hbar w/kT=5: simulated 1.5484, formula 1.5498
absorbed power/(P g^2 e0^2 w), hbar w/kT=24: simulated 1.5694, formula 1.5708
resonant speed change/C for T ratio 3: 1.0986, ln 3 = 1.0986
decay rate, mode sum/formula: 1.0075
relaxation work per cycle, simulated/formula: 1.0000
relaxation/resonant loss on plateau (10 kHz, 5 K), coarse energy grid: 0.4997
inversion at saturation drive: -0.5000 (undriven -1)
INPUTS (silica, rough)
tunnelling strength C: 3.0e-04
density: 2200 kg/m^3
speeds, longitudinal and transverse: 5.8, 3.8 km/s
couplings, longitudinal and transverse: 1.00, 0.65 eV
temperature: 0.10 K
phonon frequency: 50 GHz
film thickness: 500 nm
RESULTS
TLS density P: 8.649e+44 1/(J m^3) = 1.386e+20 1/(eV cm^3)
transverse tunnelling strength: 2.95e-04
phonon energy: 0.2068 meV
phonon energy/kT: 24.00
thermal factor tanh: 1.000000
wavelength: 116.0 nm
mean free path: 19.59 um
mean free path/wavelength, formula: 168.9
mean free path/wavelength, simulated: 169.0
amplitude decay length/wavelength: 337.7
inverse quality factor pi*C: 9.425e-04
energy lost per wavelength: 0.590 percent
phonon energy/kT for tanh = 0.95: 3.66
that energy as frequency at 0.10 K: 7.63 GHz
loss in one film crossing: 2.52 percent
mean free path/wavelength for C=1e-04: 506.6
mean free path/wavelength for C=1e-03: 50.7
NEGLECTED EFFECTS
relaxation/resonant loss, slow-strain formula outside its range: 3.96e-07
TLS lifetime at phonon energy, u=1: 1.50 ns
saturation strain amplitude, symmetric TLS: 3.10e-07
saturation energy flux, symmetric TLS: 2.06e-03 W/cm^2
assumed strong-scattering frequency: 1.0 THz
Rayleigh length: 928 um
resonant/Rayleigh length: 0.0211
frequency where the two lengths are equal: 181 GHz
anharmonic decay length, dimensional scale: 260 m
growth of C from 1 GHz if C ~ E^0.1: factor 1.48
all assertions hold
```
